# Generalized Planck law for semiconductor luminescence with split quasi-Fermi levels: a program that tests the result

```python
# Generalized Planck law for luminescence. Hartree atomic units, Gaussian fields, k_B = 1.
# w photon energy, c light speed, T temperature, nr index, ng group index, mc/mv quasi-Fermi
# levels (zero = valence top), dmu = mc - mv, P2 = |e.p_cv|^2, rho joint DOS (with spin).
# Under test: alpha = 4 pi^2 P2 rho (fv-fc)/(nr c w);  r_sp = (4 nr w P2/c^3) rho fc (1-fv)
#   = nr^2 w^2 alpha b/(pi^2 c^2), b = 1/(exp((w-dmu)/T)-1);  slab radiance a w^2 b/(4 pi^3 c^2);
#   gain iff Eg < w < dmu;  R = B n p, B = (2 nr P2/c^3)(Eg+3T/2)(2 pi/((me+mh)T))^1.5 (Boltzmann).
import numpy as np, mpmath as mp
from numpy import pi, sqrt, exp, log
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

pc = sc.physical_constants
c = 1/sc.alpha; Ha = pc['Hartree energy'][0]; eV = pc['Hartree energy in eV'][0]
a0 = pc['Bohr radius'][0]*100; tau = pc['atomic unit of time'][0]   # cm, s
Eg, me, mh, P2, nr, TK, d = 0.05, 0.1, 0.5, 0.15, 3.5, 300.0, 20000.0
T = sc.k*TK/Ha; mr = me*mh/(me+mh)
def show(label, v, unit=''): print(f"{label} = {v:.6g} {unit}")
def close(x, y, tol): assert abs(x/y-1) < tol, (x, y)
def gl(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n); return a+(b-a)*(x+1)/2, w*(b-a)/2
occ = lambda E, mu, t=T: expit(-(E-mu)/t)
emp = lambda E, mu, t=T: expit((E-mu)/t)
bose = lambda w, dmu: 1/np.expm1((w-dmu)/T)
rho = lambda w: (2*mr)**1.5*sqrt(w-Eg)/(2*pi**2)
def alpha(w, mc, mv):
    return 4*pi**2*P2*rho(w)*(occ(-mr/mh*(w-Eg), mv)-occ(Eg+mr/me*(w-Eg), mc))/(nr*c*w)
def rsp(w, mc, mv):
    return 4*nr*w*P2/c**3*rho(w)*occ(Eg+mr/me*(w-Eg), mc)*emp(-mr/mh*(w-Eg), mv)
planck = lambda w, mc, mv: nr**2*w**2*alpha(w, mc, mv)*bose(w, mc-mv)/(pi*c)**2

# One-photon amplitude in a dispersive medium: photon + Lorentz oscillator, diagonalized (V = 1)
w0, wp2 = 0.15, 10*0.15**2
nL = lambda w: sqrt(1+wp2/(w0**2-w**2))
ngL = lambda w: ((w*1.00001)*nL(w*1.00001)-(w*0.99999)*nL(w*0.99999))/(2e-5*w)
k = nL(Eg)*Eg/c; g = sqrt(wp2/(4*pi))
H = np.array([[k*k/(4*pi)+g*g/c**2, 0, 0, -g/c], [0, w0**2, 0, 0],
              [0, 0, 4*pi*c*c, 0], [-g/c, 0, 0, 1.0]])      # variables A, X, Pi_A, Pi_X
J = np.block([[np.zeros((2, 2)), np.eye(2)], [-np.eye(2), np.zeros((2, 2))]])
lam, vec = np.linalg.eig(J@H)
modes = sorted([(-l.imag, v*sqrt(-l.imag/(v.conj()@H@v).real))
                for l, v in zip(lam, vec.T) if l.imag < 0], key=lambda m: m[0])
close(sum(2*(v[0]*v[2].conj()).imag for _, v in modes), 1.0, 1e-6)   # [A, Pi_A] = i
close(modes[0][0], Eg, 1e-6)
amp_ratio = abs(modes[0][1][0])**2/(2*pi*c*c/(Eg*nL(Eg)*ngL(Eg))); close(amp_ratio, 1, 1e-6)

# Decay rate from an explicit sum over box modes and polarizations with dispersion
L = 2*pi*45/k; r = np.arange(-62, 63.0)
q = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
qn = sqrt((q**2).sum(1)); keep = (qn > 32) & (qn < 62); q, qn = q[keep], qn[keep]
ck2 = (c*2*pi*qn/L)**2; s = w0**2+wp2+ck2
wk = sqrt((s-sqrt(s*s-4*ck2*w0**2))/2)
e1 = np.cross(q, [1, sqrt(2), pi]); e1 /= sqrt((e1**2).sum(1))[:, None]
e2 = np.cross(q, e1)/qn[:, None]; pvec = sqrt(3*P2)*np.array([1, 2, 2])/3; sg = 0.025*Eg
A_sum = np.sum(2*pi*2*pi/(L**3*wk*nL(wk)*ngL(wk))*((e1@pvec)**2+(e2@pvec)**2)
               * exp(-(wk-Eg)**2/(2*sg*sg))/(sg*sqrt(2*pi)))
A_form = 4*nL(Eg)*Eg*P2/c**3; close(A_sum, A_form, 1e-3)   # Gaussian-delta bias ~1e-4

# Emission/absorption ratio on an equal-energy surface of anisotropic tight-binding bands
rng = np.random.default_rng(1); ky, kz = rng.uniform(0, 1.2, (2, 4000)); wt = Eg+4*T
uy, uz = 1-np.cos(ky), 1-np.cos(kz); ux = (4/6-1.5*uy-uz)/1.3; ok = ux > 1e-6
ux, uy, uz = ux[ok], uy[ok], uz[ok]
Ec = Eg+6*T*(ux+0.5*uy+0.3*uz); Ev = -6*T*(0.3*ux+uy+0.7*uz)
wgt = (1.5-0.5*uy)/sqrt(1-(1-ux)**2); assert np.ptp(Ec) > T
def tb(mc, mv, tv):
    net = np.sum(wgt*(occ(Ev, mv, tv)-occ(Ec, mc)))
    return net, np.sum(wgt*occ(Ec, mc)*emp(Ev, mv, tv))/(net*bose(wt, mc-mv))
for mc, mv in [(Eg+T, 0.5*T), (Eg+4*T, -2*T)]:
    net, ratio = tb(mc, mv, T); close(ratio, 1, 1e-10); assert (net < 0) == (wt < mc-mv)
twoT = tb(Eg+T, 0.5*T, 2*T)[1]; assert abs(twoT-1) > 0.05

# Master equation: levels c, v on their reservoirs plus one lossless photon mode
def photon_dist(x, Nmax, gph=0.3):
    fc, fv = expit(-0.4), expit(x-0.4)              # (Ec-mc)/T = 0.4, (w-dmu)/T = x
    idx = lambda a, b, N: (2*a+b)*(Nmax+1)+N
    W = np.zeros((4*(Nmax+1),)*2)
    for N in range(Nmax+1):
        for a in (0, 1):
            W[idx(1, a, N), idx(0, a, N)] += fc; W[idx(0, a, N), idx(1, a, N)] += 1-fc
            W[idx(a, 1, N), idx(a, 0, N)] += fv; W[idx(a, 0, N), idx(a, 1, N)] += 1-fv
        if N < Nmax:
            W[idx(0, 1, N+1), idx(1, 0, N)] += gph*(N+1)
            W[idx(1, 0, N), idx(0, 1, N+1)] += gph*(N+1)
    W -= np.diag(W.sum(0)); W[0] = 1; rhs = np.zeros(len(W)); rhs[0] = 1
    return np.linalg.solve(W, rhs).reshape(4, -1).sum(0)
Nmean = photon_dist(0.5, 80)@np.arange(81); close(Nmean, 1/np.expm1(0.5), 1e-8)
pg = photon_dist(-0.5, 15); assert np.allclose(pg[1:]/pg[:-1], exp(0.5), rtol=1e-7)

# Densities and quasi-Fermi levels by k quadrature
def dens(m, eta):
    kk, ww = gl(0, sqrt(2*m*80*T), 300); return np.sum(ww*kk**2/pi**2*expit(eta-kk**2/(2*m*T)))
def levels(n):
    f = lambda m: brentq(lambda e: log(dens(m, e)/n), -60, 30, xtol=1e-13)
    return Eg+T*f(me), -T*f(mh)
Nc, Nv = [2*(m*T/(2*pi))**1.5 for m in (me, mh)]
def R_k(mc, mv):
    kk, ww = gl(0, sqrt(2*mr*70*T), 400); ec, ev = Eg+kk**2/(2*me), -kk**2/(2*mh)
    return np.sum(ww*kk**2/pi**2*4*nr*(ec-ev)*P2/c**3*occ(ec, mc)*emp(ev, mv))
def R_w(mc, mv):
    e = [Eg]+([mc-mv] if mc-mv > Eg else [])+[Eg+10*T, Eg+70*T]
    return sum(quad(planck, a, b, args=(mc, mv), epsabs=0, epsrel=1e-9, limit=200)[0]
               for a, b in zip(e[:-1], e[1:]))
B = 2*nr*P2/c**3*(Eg+1.5*T)*(2*pi/((me+mh)*T))**1.5
mi = brentq(lambda m: log(dens(me, (m-Eg)/T)/dens(mh, -m/T)), 0, Eg, xtol=1e-15)
ni = dens(me, (mi-Eg)/T); close(ni**2, Nc*Nv*exp(-Eg/T), 1e-8)
R0 = R_w(mi, mi); close(R0, B*ni**2, 1e-7); close(R0, R_k(mi, mi), 1e-7)
close(R_w(mi+10*T, mi+10*T), R0, 1e-5)              # nondegenerate doping leaves R0 unchanged
nlo, nhi = 1e-10, 5e-7; lo, hi = levels(nlo), levels(nhi); dlo, dhi = lo[0]-lo[1], hi[0]-hi[1]
for m, N, eta in [(me, Nc, (hi[0]-Eg)/T), (mh, Nv, -hi[1]/T)]:
    close(float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))*N, nhi, 1e-8)
Rlo, Rhi = R_k(*lo), R_k(*hi); close(Rlo, R_w(*lo), 1e-7); close(Rhi, R_w(*hi), 1e-7)
close(Rlo, B*nlo**2, 2e-3); close(Rlo, R0*exp(dlo/T), 2e-3)       # degeneracy ~ n/Nc
assert Rhi < 0.9*B*nhi**2 and Rhi < 0.9*R0*exp(dhi/T)
opt = dict(method='bounded', options={'xatol': 1e-9})
xpk = minimize_scalar(lambda x: -log(rsp(Eg+x*T, *lo)), bounds=(0.01, 5), **opt).x
close(xpk*T, (3*T-2*Eg+sqrt((2*Eg-3*T)**2+8*Eg*T))/4, 2e-3)

# Gain window, transparency, finite limit at w = dmu
wz = brentq(alpha, Eg+1e-6, Eg+20*T, args=hi, xtol=1e-15); close(wz, dhi, 1e-10)
ntr = exp(brentq(lambda y: np.subtract(*levels(exp(y)))-Eg, log(nlo), log(nhi), xtol=1e-12))
ws = Eg+T*np.logspace(-4, 1.3, 400)
assert alpha(ws, *levels(0.98*ntr)).min() > 0 > alpha(ws, *levels(1.02*ntr)).min()
assert np.all(planck(ws, *hi) > 0)
h = 1e-4*T; slope = (alpha(dhi+h, *hi)-alpha(dhi-h, *hi))/(2*h)
close(nr**2*dhi**2*T*slope/(pi*c)**2, rsp(dhi, *hi), 1e-6)
xg = minimize_scalar(lambda x: 1e6*alpha(Eg+x*T, *hi), bounds=(0, (dhi-Eg)/T), **opt).x
wg = Eg+xg*T; gpk = -alpha(wg, *hi)

# Real-time density matrix under A(t) = A0 cos(wc t) exp(-t^2/2 sig^2), no rotating-wave step
sig, A0, dt = 3000.0, 1e-3, 4.0; wc = np.array([[Eg+0.0008], [Eg+0.005]])
kk, ww = gl(0, sqrt(2*mr*0.0078), 300); E = Eg+kk**2/(2*mr)
inv0 = occ(-kk**2/(2*mh), hi[1])-occ(Eg+kk**2/(2*me), hi[0])
def drive(t): return A0*sqrt(P2)/c*np.cos(wc*t)*exp(-t*t/(2*sig**2))*exp(1j*E*t)
def rhs(y, D): return np.array([-1j*D*(inv0+y[1]), 4*(y[0]*D.conj()).imag])
y = np.zeros((2, 2, len(kk)), complex); D0 = drive(-6*sig)
for t in np.arange(-6*sig, 6*sig, dt):
    D1, D2 = drive(t+dt/2), drive(t+dt)
    k1 = rhs(y, D0); k2 = rhs(y+dt/2*k1, D1); k3 = rhs(y+dt/2*k2, D1); k4 = rhs(y+dt*k3, D2)
    y = y+dt/6*(k1+2*k2+2*k3+k4); D0 = D2
dN = (-y[1].real/2)@(ww*kk**2/pi**2); pulse = []
for j in (0, 1):
    w1 = wc[j, 0]   # alpha times spectral photon fluence nr w |A(w)|^2/(4 pi^2 c)
    f = lambda w: alpha(w, *hi)*nr*w/(4*pi**2*c)*A0**2*sig**2*pi/2*exp(-(sig*(w-w1))**2)
    pulse.append(dN[j]/quad(f, max(Eg, w1-8/sig), w1+8/sig, epsabs=0, epsrel=1e-9, limit=200)[0])
    close(pulse[-1], 1, 1e-3)                        # saturation error ~1e-4
assert dN[0] < 0 < dN[1]

# Slab: rays from internal emitters against absorptivity seen from outside. Intensities add without
# interference, so absorptivity, flux and escape fraction are averages over thickness fringes;
# a plane-parallel slab of exactly this d can differ from them
def fresnel(n1, n2, th):
    c1 = np.cos(th); c2 = sqrt(1-(n1/n2*np.sin(th))**2)
    return ((n1*c1-n2*c2)/(n1*c1+n2*c2))**2, ((n2*c1-n1*c2)/(n2*c1+n1*c2))**2, c2
def a_cone(al, th0):   # cos-weighted absorptivity integral / pi
    th, wt_ = gl(0, th0, 200); Rs, Rp, ct = fresnel(1, nr, th); e = exp(-al*d/ct); a = 0
    for R in (Rs, Rp):
        a = a+0.5*(1-R-(1-R)**2*R*e*e/(1-(R*e)**2)-(1-R)**2*e/(1-(R*e)**2))
    return np.sum(wt_*2*np.sin(th)*np.cos(th)*a)
flux = lambda w, mu, th0: a_cone(alpha(w, *mu), th0)*w*w*bose(w, mu[0]-mu[1])/(2*pi*c)**2
def rays(w, mu, th0):
    al = alpha(w, *mu); thc = np.arcsin(np.sin(th0)/nr); u, wu = gl(0, 1, 120)
    th, wth = thc*(1-u*u), 2*thc*u*wu; z, wz_ = gl(0, d, 40); ci = np.cos(th); tot = 0
    for R in fresnel(nr, 1, th)[:2]:
        up = exp(-al*z[:, None]/ci); down = exp(-al*(d-z[:, None])/ci); out = 0
        for _ in range(150):
            out = out+up*(1-R)
            up, down = down*R*exp(-al*d/ci), up*R*exp(-al*d/ci)
        tot += 0.5*(wz_@out@(wth*np.sin(th)/2))
    return rsp(w, *mu)*tot
wa = Eg+0.002; ray_lo = rays(wa, lo, pi/2)/flux(wa, lo, pi/2); close(ray_lo, 1, 1e-6)
ray_hi = rays(wg, hi, pi/3)/flux(wg, hi, pi/3); close(ray_hi, 1, 1e-6)
xs, wx = gl(0, sqrt(40*T), 120)
Phi = sum(2*x*v*flux(Eg+x*x, lo, pi/2) for x, v in zip(xs, wx)); Rn = fresnel(1, nr, 0.0)[0]

print(f"inputs: Eg={Eg} Ha, me={me}, mh={mh}, P2={P2} au, nr={nr}, T={TK} K, d={d:.0f} bohr")
print(f"test host: w0={w0} Ha, wp^2={wp2:.4g} Ha^2; pulse sig={sig:.0f} au, A0={A0} au")
for row in [('c', c, 'au'), ('kT', T, 'Ha'), ('mr', mr, ''), ('Eg', Eg*eV, 'eV'), ('d', d*a0*1e4, 'um'),
    ('Lorentz host n(Eg)', nL(Eg), ''), ('Lorentz host ng(Eg)', ngL(Eg), ''),
    ('|A0|^2 diagonalized/formula', amp_ratio, ''), ('A mode sum', A_sum, '1/au time'),
    ('A formula at Eg', A_form, '1/au time'), ('1/A', tau/A_form*1e9, 'ns'),
    ('two-temperature ratio r_sp/(alpha b law), random sample, good to a few %', twoT, ''), ('master eq <N> at (w-dmu)/T=0.5', Nmean, ''),
    ('Nc', Nc, 'bohr^-3'), ('Nv', Nv, 'bohr^-3'), ('intrinsic mu', mi, 'Ha'),
    ('ni', ni, 'bohr^-3'), ('ni', ni/a0**3, 'cm^-3'), ('R0', R0, 'bohr^-3/au time'),
    ('R0', R0/a0**3/tau, 'cm^-3 s^-1'), ('B', B, 'bohr^3/au time'), ('B', B*a0**3/tau, 'cm^3/s'),
    ('alpha0(Eg+0.002 Ha)', alpha(wa, mi, mi), '1/bohr'), ('alpha0(Eg+0.002 Ha)', alpha(wa, mi, mi)/a0, '1/cm'),
    ('kappa there', alpha(wa, mi, mi)*c/(2*wa), ''), ('low n', nlo, 'bohr^-3'), ('low n', nlo/a0**3, 'cm^-3'),
    ('low dmu', dlo, 'Ha'), ('low R', Rlo, 'bohr^-3/au time'), ('low R/(B n^2)', Rlo/(B*nlo**2), ''),
    ('low lifetime n/R', nlo/Rlo*tau*1e6, 'us'), ('low peak (w-Eg)/kT', xpk, ''),
    ('normal reflectance', Rn, ''), ('hemispherical a(Eg+0.002 Ha)', a_cone(alpha(wa, *lo), pi/2), ''),
    ('rays/Planck, low, hemisphere', ray_lo, ''), ('flux per face', Phi, 'bohr^-2/au time'),
    ('flux per face', Phi/a0**2/tau, 'cm^-2 s^-1'), ('escape fraction 2 Phi/(R d)', 2*Phi/(Rlo*d), ''),
    ('n transparency', ntr, 'bohr^-3'), ('n transparency', ntr/a0**3, 'cm^-3'),
    ('eta_c at transparency', (levels(ntr)[0]-Eg)/T, ''), ('high n', nhi, 'bohr^-3'),
    ('high n', nhi/a0**3, 'cm^-3'), ('high (mc-Eg)/kT', (hi[0]-Eg)/T, ''), ('high -mv/kT', -hi[1]/T, ''),
    ('high dmu', dhi, 'Ha'), ('gain window dmu-Eg', (dhi-Eg)*eV*1e3, 'meV'), ('peak gain (w-Eg)/kT', xg, ''),
    ('peak gain', gpk, '1/bohr'), ('peak gain', gpk/a0, '1/cm'), ('b at peak gain', bose(wg, dhi), ''),
    ('threshold thickness', log(1/Rn)/gpk, 'bohr'), ('high R/(B n^2)', Rhi/(B*nhi**2), ''),
    ('high lifetime n/R', nhi/Rhi*tau*1e9, 'ns'), ('rays/Planck, gain, 60 deg cone', ray_hi, '')]:
    show(*row)
print(f"pulse dN/prediction: gain {pulse[0]:.5f}, absorption {pulse[1]:.5f}")
print("every check passed")
```

It prints:

```
inputs: Eg=0.05 Ha, me=0.1, mh=0.5, P2=0.15 au, nr=3.5, T=300.0 K, d=20000 bohr
test host: w0=0.15 Ha, wp^2=0.225 Ha^2; pulse sig=3000 au, A0=0.001 au
c = 137.036 au
kT = 0.000950043 Ha
mr = 0.0833333 
Eg = 1.36057 eV
d = 1.05835 um
Lorentz host n(Eg) = 3.5 
Lorentz host ng(Eg) = 3.90179 
|A0|^2 diagonalized/formula = 1 
A mode sum = 4.08073e-08 1/au time
A formula at Eg = 4.08024e-08 1/au time
1/A = 0.59283 ns
two-temperature ratio r_sp/(alpha b law), random sample, good to a few % = 4.01115 
master eq <N> at (w-dmu)/T=0.5 = 1.54149 
Nc = 1.17591e-07 bohr^-3
Nv = 1.31471e-06 bohr^-3
intrinsic mu = 0.0261468 Ha
ni = 1.46664e-18 bohr^-3
ni = 9.89738e+06 cm^-3
R0 = 5.22318e-38 bohr^-3/au time
R0 = 14571.9 cm^-3 s^-1
B = 0.0242822 bohr^3/au time
B = 1.48757e-10 cm^3/s
alpha0(Eg+0.002 Ha) = 3.66019e-05 1/bohr
alpha0(Eg+0.002 Ha) = 6916.75 1/cm
kappa there = 0.0482286 
low n = 1e-10 bohr^-3
low n = 6.74833e+14 cm^-3
low dmu = 0.0342735 Ha
low R = 2.42805e-22 bohr^-3/au time
low R/(B n^2) = 0.999929 
low lifetime n/R = 9.96226 us
low peak (w-Eg)/kT = 0.509836 
normal reflectance = 0.308642 
hemispherical a(Eg+0.002 Ha) = 0.411302 
rays/Planck, low, hemisphere = 1 
flux per face = 6.30193e-20 bohr^-2/au time
flux per face = 9.30371e+13 cm^-2 s^-1
escape fraction 2 Phi/(R d) = 0.0259547 
n transparency = 2.59858e-07 bohr^-3
n transparency = 1.75361e+18 cm^-3
eta_c at transparency = 1.55155 
high n = 5e-07 bohr^-3
high n = 3.37417e+18 cm^-3
high (mc-Eg)/kT = 2.87131 
high -mv/kT = -0.833012 
high dmu = 0.0519365 Ha
gain window dmu-Eg = 52.694 meV
peak gain (w-Eg)/kT = 0.796185 
peak gain = 4.07457e-06 1/bohr
peak gain = 769.982 1/cm
b at peak gain = -1.40602 
threshold thickness = 288515 bohr
high R/(B n^2) = 0.746832 
high lifetime n/R = 2.66769 ns
rays/Planck, gain, 60 deg cone = 1 
pulse dN/prediction: gain 0.99996, absorption 0.99996
every check passed
```
